\section*{The Fowler–Nordheim Coefficient of a 2.7 eV Oxide Barrier}

\section{Problem}

The gate of a normally-off n-channel power MOSFET is driven positive to turn the channel on. The field this creates in the gate oxide also tilts the oxide conduction band, and electrons can then tunnel from the semiconductor into that band. Consider an oxide of thickness $t=50$ nm with a uniform field $F$. The barrier at the interface lies $\varphi=2.7$ eV above the level from which the electron is emitted, and the tunnelling mass in the oxide is $m=0.42\,m_e$.

\begin{enumerate}
\item Show that the transmission contains the factor $e^{-B/F}$, and find $B$ in MV/cm.
\item Show how $B$ enters the current density, and say how far the number can be trusted for a real gate stack.
\end{enumerate}

Here $q$ and $F$ are positive magnitudes, $x$ runs from the interface ($x=0$) into the oxide, and $\varphi$ is an energy, to be put in joules in SI formulas. The oxide band is parabolic and motion parallel to the interface is left out of the barrier. The height of the barrier above the electron's energy is
\begin{equation}
U(x)=\varphi-qFx ,\qquad x_t=\frac{\varphi}{qF},
\label{eq:barrier}
\end{equation}
where $x_t$ is the exit point, $U(x_t)=0$. The barrier is a full triangle if $x_t<t$, that is, if the oxide voltage $Ft$ exceeds $\varphi/q=2.7$ V.

\section{First estimate by scaling}

Under a barrier of constant height $\varphi$ the wave function decays as $e^{-\kappa_0x}$ with $\kappa_0=\sqrt{2m\varphi}/\hbar$. The probability density decays twice as fast. Over the length $x_t$ the exponent is therefore of order
\begin{equation}
2\kappa_0x_t=\frac{2\sqrt{2m\varphi}}{\hbar}\,\frac{\varphi}{qF}
=\frac{B_{\rm s}}{F},\qquad
B_{\rm s}=\frac{2\sqrt{2m}\,\varphi^{3/2}}{q\hbar}.
\label{eq:scaling}
\end{equation}
This already gives the dependence on field, mass and barrier: one power of $\varphi$ comes from the length of the path and half a power from the decay constant. For $m=m_e$ and $\varphi=1$ eV the constants give $B_{\rm s}=102.5$ MV/cm. Hence
\[
B_{\rm s}\approx102.5\times\sqrt{0.42}\times2.7^{3/2}\ \text{MV/cm}\approx295\ \text{MV/cm}.
\]
The estimate is too large, because the barrier has its full height at the interface alone. Replacing $\varphi$ under the root by the mean height $\varphi/2$ divides the result by $\sqrt2$ and gives about 208 MV/cm.

\section{Solution}

\subsection{The tunnelling exponent}

In the WKB approximation the constant $\kappa_0$ is replaced by its local value $\kappa(x)=\sqrt{2mU(x)}/\hbar$, and the exponent becomes
\begin{equation}
S=2\int_0^{x_t}\kappa(x)\,dx .
\end{equation}
Take $U$ as the variable. From \eqref{eq:barrier}, $dx=-dU/(qF)$, and $U$ falls from $\varphi$ to 0. The minus sign reverses the limits:
\begin{align}
S&=\frac{2\sqrt{2m}}{\hbar qF}\int_0^{\varphi}\sqrt U\,dU
=\frac{2\sqrt{2m}}{\hbar qF}\,\frac23\,\varphi^{3/2}=\frac BF, \nonumber\\
B&=\frac{4\sqrt{2m}\,\varphi^{3/2}}{3q\hbar}.
\label{eq:B}
\end{align}
For one electron mass and 1 eV the constants give 68.309 MV/cm, so
\begin{equation}
B=68.309\times0.64807\times4.43655\ \text{MV/cm}=196.4\ \text{MV/cm},
\end{equation}
or 19.64 V/nm. The third digit means something only if $\varphi$ and $m$ are taken as given. Taking the logarithm of \eqref{eq:B} and differentiating gives
\begin{equation}
\frac{dB}{B}=\frac32\frac{d\varphi}{\varphi}+\frac12\frac{dm}{m}.
\end{equation}
A barrier of 2.6 eV instead of 2.7 eV, at the same mass, lowers $B$ to 185.6 MV/cm.

\subsection{Check against the wave equation}

WKB fails near $x_t$, where $\kappa\to0$, and it does not treat the abrupt interface. Both can be handled with the exact solutions for a linear potential. Define
\[
L^3=\frac{\hbar^2}{2mqF},\qquad u=\frac{x_t-x}{L}.
\]
Since $U=qFLu$, the Schr\"odinger equation $\psi''=(2mU/\hbar^2)\psi$ becomes $d^2\psi/du^2=u\psi$, the Airy equation. Far beyond the exit, $u=-s$ with $s$ large, and the standard asymptotic forms of $\mathrm{Bi}$ and $\mathrm{Ai}$ are a common amplitude times the cosine and the sine of $\tfrac23s^{3/2}+\pi/4$. The combination
\begin{equation}
\psi=C\,[\mathrm{Bi}(u)+i\,\mathrm{Ai}(u)]
\end{equation}
thus has a phase that grows with $x$: it is the outgoing wave.

Its flux follows from the Wronskian. For large positive $u$, with $\zeta=\tfrac23u^{3/2}$,
\[
\mathrm{Ai}\simeq\frac{e^{-\zeta}}{2\sqrt\pi\,u^{1/4}},\quad
\mathrm{Bi}\simeq\frac{e^{\zeta}}{\sqrt\pi\,u^{1/4}},\quad
\mathrm{Ai}'\simeq-\sqrt u\,\mathrm{Ai},\quad
\mathrm{Bi}'\simeq\sqrt u\,\mathrm{Bi}.
\]
Hence $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}\to2\sqrt u\,\mathrm{Ai}\,\mathrm{Bi}\to1/\pi$. The Wronskian is constant, because the Airy equation has no first-derivative term, so this value holds for every $u$. With $d/dx=-L^{-1}d/du$,
\begin{equation}
j_{\rm out}=\frac{\hbar}{m}\,\mathrm{Im}(\psi^*\psi')
=-\frac{\hbar|C|^2}{mL}\,(\mathrm{Bi}\,\mathrm{Ai}'-\mathrm{Ai}\,\mathrm{Bi}')
=\frac{\hbar|C|^2}{\pi mL}.
\end{equation}

At the interface $u_0=x_t/L$. The definitions give $\sqrt{u_0}/L=\kappa_0$ and $2\zeta_0=\tfrac43u_0^{3/2}=B/F$. For $B/F\gg1$ the term $\mathrm{Bi}$ dominates there, so $|\psi(0)|^2\simeq|C|^2e^{B/F}/(\pi\sqrt{u_0})$. Eliminating $|C|^2$,
\begin{equation}
j_{\rm out}\simeq\frac{\hbar\kappa_0}{m}\,|\psi(0)|^2e^{-B/F}.
\label{eq:flux}
\end{equation}

In the emitter, with mass $m_1$ and wave number $k_1$, let $\psi=e^{ik_1x}+re^{-ik_1x}$. Continuity of $\psi$ and of $\psi'/m$ requires
\[
1+r=\psi(0),\qquad \frac{ik_1(1-r)}{m_1}=\frac{\psi'(0)}{m}\simeq-\frac{\kappa_0\psi(0)}{m}.
\]
Multiply the second relation by $m_1/(ik_1)$ and add it to the first. Because $-1/i=i$,
\begin{equation}
2=\psi(0)(1+ig),\qquad g=\frac{\kappa_0m_1}{k_1m},
\end{equation}
so $|\psi(0)|^2=4/(1+g^2)$. Dividing \eqref{eq:flux} by the incident flux $\hbar k_1/m_1$ gives
\begin{equation}
T\simeq\frac{4g}{1+g^2}\,e^{-B/F}.
\label{eq:T}
\end{equation}
At fixed emitter energy the prefactor does not depend on $F$, and $B$ is unchanged.

For an emitter with $m_1=0.33\,m_e$ and a kinetic energy of 0.10 eV, $g=4.606$ and the prefactor is 0.829. Direct integration of the Schr\"odinger equation gives $T=3.961\times10^{-22}$ at 4 MV/cm, where \eqref{eq:T} gives $3.932\times10^{-22}$. At 8 MV/cm the two values are $1.834\times10^{-11}$ and $1.806\times10^{-11}$. The differences, 0.75\% and 1.5\% of the asymptotic values, grow with $F$, as expected from the first omitted terms of the Airy expansions, which are of relative order $1/\zeta_0\propto F/B$. The slope of $-\ln T$ against $1/F$ between these fields is 196.47 MV/cm.

\subsection{From transmission to current}

Take a cold free-electron emitter filled to a Fermi energy $E_F$. Let $\varphi$ be measured from the Fermi level, let $T=e^{-S}$ with unit prefactor, and let $T$ depend on the energy of normal motion alone. An electron whose normal energy lies $w$ below the Fermi level sees a barrier $\varphi+w$. The occupied transverse momenta fill a disc of area $\pi k_\perp^2=2\pi m_ew/\hbar^2$. With $v_x\,dk_x=dE_x/\hbar$ and the state density $2/(2\pi)^3$,
\begin{equation}
J=\frac{2q}{(2\pi)^3}\int_0^{E_F}\frac{dw}{\hbar}\,\frac{2\pi m_ew}{\hbar^2}\,T
=\frac{qm_e}{2\pi^2\hbar^3}\int_0^{E_F}w\,e^{-S(w)}dw .
\end{equation}
Expand the exponent:
\begin{equation}
S(w)=\frac BF\left(1+\frac w\varphi\right)^{3/2}
=\frac BF+cw+\frac{3B}{8F\varphi^2}w^2+\dots,\qquad
c=\frac{3B}{2F\varphi}=\frac{2\sqrt{2m\varphi}}{q\hbar F}.
\end{equation}
If $cE_F\gg1$, the upper limit may be moved to infinity. To first order in $w$ the integral is $e^{-B/F}/c^2$, and $c^2=8m\varphi/(q\hbar F)^2$. Therefore
\begin{equation}
J=AF^2e^{-B/F},\qquad A=\frac{q^3m_e}{16\pi^2\hbar m\varphi}.
\label{eq:FN}
\end{equation}
The quadratic term reduces the integral by the relative amount
\[
\frac{3B}{8F\varphi^2}\,\frac{\int_0^\infty w^3e^{-cw}dw}{1/c^2}
=\frac{3B}{8F\varphi^2}\,\frac6{c^2}=\frac FB .
\]
A sum over occupied momenta with $E_F=5$ eV, divided by \eqref{eq:FN}, gives 0.990 at 2 MV/cm and 0.962 at 8 MV/cm; $1-F/B$ is 0.990 and 0.959.

A plot of $\ln(J/F^2)$ against $1/F$ thus has slope $-B$ to leading order. The correction $\ln(1-F/B)\simeq-F/B$ changes the magnitude of the slope by $-F^2/B$, or $-0.3$ MV/cm at 8 MV/cm.

\begin{center}
\begin{tabular}{ccccc}
$F$ (MV/cm) & $Ft$ (V) & $x_t$ (nm) & $B/F$ & $J$ (A/cm$^2$)\\
4 & 20 & 6.75 & 49.1 & $1.0\times10^{-14}$\\
6 & 30 & 4.50 & 32.7 & $3.0\times10^{-7}$\\
8 & 40 & 3.38 & 24.6 & $1.9\times10^{-3}$\\
10 & 50 & 2.70 & 19.6 & $4.0\times10^{-1}$
\end{tabular}
\end{center}

Doubling the field from 4 to 8 MV/cm multiplies $F^2$ by 4 and the exponential by about $5\times10^{10}$. The currents are those of the ideal emitter, not predictions for a device.

\subsection{The opposite case: no exit inside the oxide}

If $qFt<\varphi$, the path ends at the far face, where $U=\varphi-qFt$. The same integral with this lower limit gives
\begin{equation}
S=\frac BF\left[1-\left(1-\frac{qFt}{\varphi}\right)^{3/2}\right].
\end{equation}
For $qFt\ll\varphi$ the bracket tends to $3qFt/(2\varphi)$ and $S\to2\kappa_0t$, the exponent of a rectangular barrier, which is independent of $F$. The law $e^{-B/F}$ then fails. For 50 nm the change occurs at 0.54 MV/cm, far below the fields in the table.

\section{Comparison of estimate and solution}

The scaling form \eqref{eq:scaling} and the solution \eqref{eq:B} differ by a pure number, $B/B_{\rm s}=2/3$. This number is the mean of $\sqrt{U/\varphi}$ along the path:
\[
\int_0^1\sqrt{1-s}\,ds=\frac23,\qquad s=\frac x{x_t}.
\]
The mean-height estimate uses the root of the mean, $\sqrt{1/2}=0.707$, in place of the mean of the root. The square root is concave, so that estimate must lie above the WKB value; here it does so by 6\%.

A modest error in $B$ is a large error in current. At 8 MV/cm the exponents are 36.8 for the full-height estimate, 26.0 for the mean-height estimate and 24.55 for the solution. With the prefactor held fixed, the estimates put the current too low by factors of about $2\times10^5$ and 4. Scaling gives the powers of $\varphi$, $m$ and $F$, but the numerical factor has to be calculated.

\section{The real gate stack}

The parameters are rough typical values for silicon dioxide on 4H silicon carbide, the gate stack of many normally-off power MOSFETs. A field of 4 MV/cm is roughly that of normal on-state use, 8 MV/cm is a stress condition, and 10 MV/cm is roughly the breakdown field. The assumption that costs most among those sized here is that 2.7 eV is measured from the emitting level. If it is the bare band offset, the quantized electron layer at the interface changes the result as follows.

By Gauss's law the field at the semiconductor surface is $F_s=\epsilon_{\rm ox}F/\epsilon_s$, with relative permittivities 3.9 and 10. With one filled subband, a hard wall and no depletion charge, the Hartree problem has a single length, $\ell=(\hbar^2/2m_1qF_s)^{1/3}$, and a single energy, $qF_s\ell$. The lowest level therefore lies at $E_0\propto F^{2/3}$ above the band edge at the surface. For $m_1=0.33\,m_e$ the calculation gives $E_0=0.447$ eV at 8 MV/cm. The barrier becomes $\varphi-E_0$. With $y=1/F$, $e=E_0/\varphi$ and $de/dy=-2e/(3y)$,
\begin{align}
S&=By(1-e)^{3/2},\nonumber\\
\frac{dS}{dy}&=B(1-e)^{3/2}+By\,\frac32(1-e)^{1/2}\,\frac{2e}{3y}
=B(1-e)^{1/2}.
\end{align}
The exponent falls by 24\%, from 24.55 to 18.71, which multiplies the exponential by 342. The slope falls by 9\%, to 179.4 MV/cm. The model leaves out the higher subbands, which hold a small part of the charge (roughly 1\% at 300 K and 4\% at 450 K for a finite barrier, three valleys, a density-of-states mass of $0.42\,m_e$ and $10^{17}$ acceptors per cm$^3$). The hard wall also overstates $E_0$: with a finite barrier the wave function enters the oxide and the level drops, to 0.372 eV when the 2.7 eV step is kept and $\psi$ and $\psi'/m$ are matched across it. The factor is then about 130 rather than 342, while the slope, 179.7 MV/cm, hardly changes. A straight plot with a plausible slope is thus weak evidence for the absolute current. If 2.7 eV is already an effective barrier from the emitting level, this correction must not be applied again.

Other effects at 8 MV/cm, each taken alone with all else fixed, are these.

\begin{itemize}
\item \emph{Image force.} An ideal-conductor estimate adds $-q^2/(16\pi\epsilon_0\epsilon_{\rm opt}x)$ to $U$, with $\epsilon_{\rm opt}=2.15$. The exponent falls to 21.91, a factor of 14 in the exponential, but the slope falls only to 193.8 MV/cm.
\item \emph{Non-parabolic oxide band.} Replacing $U$ under the root by $U(1-U/E_g)$ with $E_g=9$ eV lowers the slope to 177.6 MV/cm and multiplies the exponential by 10. The exponent is still proportional to $1/F$, so it and the slope fall by the same fraction. A fitted parabolic mass may already contain part of this effect.
\item \emph{Temperature.} For a non-degenerate emitter with a Maxwell distribution of normal energies in the flux, and a fixed barrier, the current rises by a factor of 1.5 at 300 K and 2.1 at 450 K, relative to emission from the band edge. The slopes are 192.1 and 187.8 MV/cm. These values only indicate the size of the effect: at 8 MV/cm Gauss's law gives about $1.7\times10^{13}$ electrons per cm$^2$ at the interface, too many for the Maxwell distribution to be accurate.
\item \emph{Trapped electrons.} At fixed gate voltage, a sheet of $10^{12}$ cm$^{-2}$ beyond the exit point but close to the emitter lowers the cathode field by at most 0.46 MV/cm. With that full drop the exponent rises to 26.06 and the exponential falls to 0.22 of its former value. If the sheet stays the same while $F$, the field without trapped charge, is varied, then $S=B/(F-\Delta F)$ with $\Delta F=0.46$ MV/cm. The slope against $1/F$ is $B/(1-\Delta F/F)^2\approx221$ MV/cm, 13\% above $B$.
\end{itemize}

These changes do not simply add. Trap-assisted current, interface roughness and the escape rate from a quantized layer are not included. For the stated triangular barrier $B$ is 196 MV/cm; at 8 MV/cm the corrections sized here move the apparent slope by up to about 13\% and, at fixed prefactor, the current by a factor of up to order 100 (342 with the hard wall), when each is taken alone. These bounds do not carry over to lower fields, where the exponent is larger. At 4 MV/cm the quantized level raises the exponential by about 670 (about 1800 with the hard wall) and the non-parabolic band by about 110. Thermal supply at 450 K raises the current by about 25 and lowers the slope by 24\%. The trapped sheet lowers the exponential by a factor of about 630 and raises the slope by 28\%.

\section*{Numbers as computed}
\begin{verbatim}
barrier: 2.70 eV; oxide mass: 0.42 m_e
coefficient for 1 eV and mass 1: 68.309 MV/cm
square root of mass ratio: 0.64807
barrier^(3/2): 4.43655 eV^(3/2)
B from formula: 196.40 MV/cm
B from wave-equation slope, 4 to 8 MV/cm: 196.47 MV/cm
wave test emitter energy: 0.10 eV
wave test emitter mass: 0.33 m_e
matching ratio g: 4.606; prefactor: 0.8294
T at 4 MV/cm: wave 3.9612e-22, asymptotic 3.9317e-22
T at 8 MV/cm: wave 1.8335e-11, asymptotic 1.8058e-11
oxide thickness: 50 nm
F=4 MV/cm: V_ox=20 V, exit=6.750 nm, B/F=49.10, exp=4.74e-22, J=1.03e-14 A/cm2
F=6 MV/cm: V_ox=30 V, exit=4.500 nm, B/F=32.73, exp=6.08e-15, J=2.98e-07 A/cm2
F=8 MV/cm: V_ox=40 V, exit=3.375 nm, B/F=24.55, exp=2.18e-11, J=1.89e-03 A/cm2
F=10 MV/cm: V_ox=50 V, exit=2.700 nm, B/F=19.64, exp=2.95e-09, J=4.01e-01 A/cm2
momentum integral / current law at 2 MV/cm: 0.9900
momentum integral / current law at 8 MV/cm: 0.9624
Neglected effects at 8 MV/cm, each alone:
permittivities: oxide 3.9, SiC 10.0, optical 2.15
accumulation level E0: 0.447 eV; field power: 0.6666
accumulation level: exponent 18.71, slope 179.4 MV/cm, current factor 342
image force: exponent 21.91, slope 193.8 MV/cm, current factor 14
two-band oxide, gap 9 eV: exponent 22.21, slope 177.6 MV/cm, current factor 10.4
thermal supply 300 K: current factor 1.54, slope 192.1 MV/cm
thermal supply 450 K: current factor 2.09, slope 187.8 MV/cm
B for barrier 2.6 eV: 185.6 MV/cm
trapped electrons: 1e+12 cm^-2
largest cathode-field drop: 0.464 MV/cm
exponent with that drop: 26.06; current factor from exponent: 0.221
\end{verbatim}
